# Electric Field Gradients in the Projector-Augmented-Wave Method: Derivation and Test: a program that tests the result

```python
# Result under test (Hartree atomic units; n = electron number density, V = potential):
#   EFG V_ij = traceless d_i d_j V at a nucleus
#            = Vpw[nt+nhat] + V1[n1] - V1[nt1] - V1[nhat]
#   Vpw_ij = 4 pi sum_{G!=0} (nt+nhat)(G) (G_i G_j/G^2 - delta_ij/3) exp(iG.R)
#   V1_zz[n] = -sqrt(16 pi/5) int n_20(r) dr/r   (only L=2, weight r^-3 times r^2 dr)
# nt: pseudo density; n1, nt1: on-site all-electron / pseudo densities (Gaunt sums);
# nhat = sum_L Q_L g_L Y_L0: compensation density; Zv: ion charge; rc: sphere radius.
# Reference: N2 (PBE/cc-pVTZ) valence electrons, by finite differences of their
# potential, plus the other ion as a point charge; core polarisation is left out.
import numpy as np, sympy as sp
from math import gamma, factorial, pi, sqrt
from scipy.special import lpmv, eval_legendre, genlaguerre
from scipy.integrate import quad
from scipy import constants, fft
from sympy.physics.wigner import gaunt
from pyscf import gto, dft, scf

C2 = sqrt(16*pi/5)
def ylm(l, m, ct, phi):
    a = abs(m)
    y = sqrt((2*l+1)/(4*pi)*factorial(l-a)/factorial(l+a))*lpmv(a, l, ct)
    return y if m == 0 else sqrt(2)*y*(np.cos(a*phi) if m > 0 else np.sin(a*phi))
def yl0(L, ct):
    return sqrt((2*L+1)/(4*pi))*eval_legendre(L, ct)
def pw_efg(n, h, R, i, j):
    N = n.shape[0]; g = 2*pi*fft.fftfreq(N, h)
    G = [g[:, None, None], g[None, :, None], g[None, None, :]]
    G2 = G[0]**2+G[1]**2+G[2]**2; G2[0, 0, 0] = 1
    kern = G[i]*G[j]/G2-(i == j)/3; kern[0, 0, 0] = 0
    ph = np.exp(1j*G[0]*R[0])*np.exp(1j*G[1]*R[1])*np.exp(1j*G[2]*R[2])
    return 4*pi*np.sum(fft.fftn(n)*kern*ph).real/N**3

# kernel: symbolic second derivative of the Coulomb potential
a = sp.symbols('a0:3', real=True); b = sp.symbols('b0:3', real=True)
coul = 1/sp.sqrt(sum((a[k]-b[k])**2 for k in range(3)))
pt = {a[0]: 0, a[1]: 0, a[2]: 0, b[0]: 0.3, b[1]: -0.7, b[2]: 0.5}
bv = np.array([0.3, -0.7, 0.5]); br = np.linalg.norm(bv)
for i in range(3):
    for j in range(3):
        assert abs(float(sp.diff(coul, a[i], a[j]).subs(pt))-(3*bv[i]*bv[j]-br**2*(i == j))/br**5) < 1e-12
assert abs(float(sp.diff(coul, a[2], 2).subs(pt))-C2*yl0(2, bv[2]/br)/br**3) < 1e-12
print(f"sqrt(16 pi/5) = {C2:.5f}")

# model densities r^p exp(-2 r^2) Y_L0: plane-wave sum against radial formula (tolerance: images)
Nm, hm = 48, 0.25; Rm = np.array([0.10, 0.03, 0.07])
xm = fft.fftfreq(Nm, 1/(Nm*hm))
X, Yc, Zc = np.meshgrid(xm-Rm[0], xm-Rm[1], xm-Rm[2], indexing='ij')
rm = np.sqrt(X**2+Yc**2+Zc**2)
for L, p in [(0, 0), (1, 1), (2, 2), (2, 4), (3, 3), (4, 4)]:
    vp = pw_efg(rm**p*np.exp(-2*rm**2)*yl0(L, Zc/rm), hm, Rm, 2, 2)
    vr = -C2*quad(lambda r: r**(p-1)*np.exp(-2*r*r), 0, np.inf)[0] if L == 2 else 0.0
    print(f"model L={L} r^{p}exp(-2r^2): Vzz plane wave {vp:+.5f}, radial {vr:+.5f} a.u.")
    assert abs(vp-vr) < 3e-4
vxz = pw_efg(X*Zc*np.exp(-2*rm**2), hm, Rm, 0, 2)
print(f"model xz exp(-2r^2): Vxz plane wave {vxz:+.5f}, radial {-pi/5:+.5f} a.u.")
assert abs(vxz+pi/5) < 3e-4

# angular grid, channels, Gaunt coefficients (Wigner algebra against quadrature)
LW, LC = 4, 6
ctg, wt = np.polynomial.legendre.leggauss(32); phg = 2*pi*(np.arange(6)+0.3)/6
ct = np.repeat(ctg, 6); phi = np.tile(phg, 32); wa = np.repeat(wt, 6)*2*pi/6
st = np.sqrt(1-ct**2); dirs = np.stack([st*np.cos(phi), st*np.sin(phi), ct], 1)
chan = [(l, m) for l in range(LW+1) for m in (-1, 0, 1) if abs(m) <= l]
lch = np.array([c[0] for c in chan])
Ya = np.array([ylm(l, m, ct, phi) for l, m in chan])
YL = np.array([yl0(L, ct) for L in range(LC+1)])
def gnt(l, k, L, m):
    return float((-1)**abs(m)*gaunt(l, k, L, -abs(m), abs(m), 0))
cache = {(l, k, L, m): gnt(l, k, L, m) for l in range(LW+1) for k in range(l, LW+1)
         for L in range(LC+1) for m in (0, 1) if m <= l and (l+k+L) % 2 == 0}
GA = np.zeros((len(chan), len(chan), LC+1))
for c, (l, m) in enumerate(chan):
    for e, (k, q) in enumerate(chan):
        if m == q:
            for L in range(LC+1):
                GA[c, e, L] = cache.get((min(l, k), max(l, k), L, abs(m)), 0.0)
Gq = np.einsum('ca,da,La->cdL', Ya*wa, Ya, YL)
assert np.abs(GA-Gq).max() < 1e-11
for l in range(LW+1):
    for k in range(LW+1):
        allowed = (l+k) % 2 == 0 and abs(l-k) <= 2 <= l+k
        assert (np.abs(Gq[np.ix_(lch == l, lch == k)][..., 2]).max() > 1e-3) == allowed
fp, fd, fsd = -C2*gnt(1, 1, 2, 0), -C2*gnt(2, 2, 2, 0), -C2*gnt(0, 2, 2, 0)
assert abs(fp+4/5) < 1e-12 and abs(fd+4/7) < 1e-12
for l in (1, 2, 3):
    assert abs(sum(gnt(l, l, 2, m) for m in range(-l, l+1))) < 1e-12
print(f"angular factors: pz-pz {fp:.4f}, px-px {-C2*gnt(1,1,2,1):.4f}, dz2-dz2 {fd:.4f}, s-dz2 {fsd:.4f}")

# hydrogenic radial integrals of r^-3 (Z=1)
def Rh(n, l):
    nr = sqrt((2/n)**3*factorial(n-l-1)/(2*n*factorial(n+l))); Lg = genlaguerre(n-l-1, 2*l+1)
    return lambda r: nr*(2*r/n)**l*np.exp(-r/n)*Lg(2*r/n)
def r3(n, l, n2, l2):
    f, g = Rh(n, l), Rh(n2, l2)
    return quad(lambda r: f(r)*g(r)/r, 0, 200, epsabs=1e-13, limit=200)[0]
for n, l in [(2, 1), (3, 1), (3, 2), (4, 3)]:
    assert abs(r3(n, l, n, l)*n**3*l*(l+.5)*(l+1)-1) < 1e-7
assert abs(r3(3, 0, 3, 2)) < 1e-10 and abs(r3(4, 1, 4, 3)) < 1e-10 and abs(r3(3, 0, 4, 2)) > 1e-5
print(f"H <r^-3>: 3p {r3(3,1,3,1):.6f}, 3d {r3(3,2,3,2):.6f} bohr^-3, ratio {r3(3,1,3,1)/r3(3,2,3,2):.3f}")
print(f"H: 3s-3d {r3(3,0,3,2):.1e}, 4p-4f {r3(4,1,4,3):.1e}, 3s-4d {r3(3,0,4,2):.2e} bohr^-3")

# N2 all-electron calculation and finite-difference reference
d, rc, Zv, N = 2.1, 1.0, 5.0, 120
h = d/20; RA = np.array([0, 0, d/2])
scf.hf.MUTE_CHKFILE = True
mol = gto.M(atom=[('N', (0, 0, d/2)), ('N', (0, 0, -d/2))], unit='Bohr', basis='cc-pvtz', verbose=0)
mf = dft.RKS(mol); mf.xc = 'pbe'; mf.chkfile = None; mf.conv_tol = 1e-10; mf.kernel()
assert mf.converged
Cc, Cv = mf.mo_coeff[:, :2], mf.mo_coeff[:, 2:7]
def fd_matrix(s):
    M = 0
    for ax, wgt in ((0, -1), (1, -1), (2, 2)):
        for sg in (1, -1):
            with mol.with_rinv_origin(RA+sg*s*np.eye(3)[ax]):
                M = M-wgt*mol.intor('int1e_rinv')
    return M/(3*s*s)
M1, M2 = fd_matrix(0.002), fd_matrix(0.001); MR = (4*M2-M1)/3
tr = lambda M, C: 2*np.einsum('in,ij,jn->', C, M, C)
assert abs(tr(M2, Cv)-tr(MR, Cv)) < 1e-3
Vel, Vion = tr(MR, Cv), 2*Zv/d**3
Vref = Vel+Vion; Vcore = tr(MR, Cc)+2*2/d**3
print(f"N2 PBE/cc-pVTZ: d = {d} bohr, rc = {rc} bohr, Zv = {Zv}, E = {mf.e_tot:.5f} Ha")
print(f"grid {N}^3, spacing {h:.4f} bohr, box {N*h:.2f} bohr, Gmax {pi/h:.1f} 1/bohr")
print(f"reference Vzz: valence {Vel:+.4f}, other ion {Vion:+.4f}, sum {Vref:+.4f} a.u.")
print(f"core polarisation (absent with spherical cores) {Vcore:+.4f} a.u.")

# radial components, pseudisation
def orbitals(pts):
    return np.vstack([mol.eval_gto('GTOval', pts[k:k+30000])@Cv for k in range(0, len(pts), 30000)])
def project(rad):
    psi = orbitals((RA+rad[:, None, None]*dirs[None]).reshape(-1, 3)).reshape(len(rad), len(wa), -1)
    return np.einsum('ran,ca->ncr', psi, Ya*wa, optimize=True), psi
tg, wg = np.polynomial.legendre.leggauss(100); tg = (tg+1)/2
r = rc*tg**2; w = rc*tg*wg
R, psi_sph = project(r)
ds = 0.06; kn = np.arange(-4., 5.); rn = np.sqrt(rc**2+ds*kn)
coef = ((project(rn)[0]/rn[None, :]**lch[:, None])@np.linalg.inv(np.vander(kn, increasing=True)).T)[..., :5]
def pseudo(rad):
    t = (rad**2-rc**2)/ds
    return (coef@np.vander(t, 5, increasing=True).T)*rad[None, :]**lch[:, None]
Rt = pseudo(r)

# pseudo density on one octant of the FFT grid (the density is even in x, y, z)
io = np.arange(N//2+1)
I = np.stack(np.meshgrid(io, io, io, indexing='ij'), -1).reshape(-1, 3)
pts = I*h; psit = orbitals(pts)
rel = I-np.array([0, 0, 10]); m2 = (rel**2).sum(1); ins = m2*h*h < rc**2
uq, inv = np.unique(m2[ins], return_inverse=True); ru = np.sqrt(uq)*h
cti = np.where(m2[ins] > 0, rel[ins, 2]/np.sqrt(np.maximum(m2[ins], 1)), 1.0)
Yi = np.array([ylm(l, m, cti, np.arctan2(rel[ins, 1], rel[ins, 0])) for l, m in chan])
psit[ins] += np.einsum('ncp,cp->pn', (pseudo(ru)-project(ru)[0])[:, :, inv], Yi)
nt = 2*(psit**2).sum(1)
fold = np.minimum(np.arange(N), N-np.arange(N))
unfold = lambda f: f.reshape(len(io), len(io), len(io))[np.ix_(fold, fold, fold)]
gL = lambda L, x, s: x**L*np.exp(-(x/s)**2)/(0.5*gamma(L+1.5)*s**(2*L+3))
def shapes(s):
    out = np.zeros((LC+1, len(pts)))
    for sg in (1, -1):
        dz = sg*pts[:, 2]-d/2; x = np.sqrt(pts[:, 0]**2+pts[:, 1]**2+dz**2); k = x < 2.5
        for L in range(LC+1):
            out[L, k] += gL(L, x[k], s)*yl0(L, dz[k]/np.maximum(x[k], 1e-12))
    return out
dens = lambda A, mask=1: np.einsum('cdL,cdr->Lr', GA*mask, 2*np.einsum('ncr,ndr->cdr', A, A))
v1 = lambda n2: -C2*np.sum(w*n2/r)
def paw(A, At, s, sh):
    n1, nt1 = dens(A), dens(At)
    Q = np.array([np.sum(w*r**(L+2)*(n1[L]-nt1[L])) for L in range(LC+1)]); Q[0] -= Zv/sqrt(4*pi)
    full = unfold(nt+Q@sh)
    t = (pw_efg(full, h, RA, 2, 2), v1(n1[2]), v1(nt1[2]), v1(Q[2]*gL(2, r, s)))
    return t, t[0]+t[1]-t[2]-t[3], Q, full.sum()*h**3
s1, s2 = 0.28, 0.24; sh1 = shapes(s1)
ta, Va, Q, net = paw(R, Rt, s1, sh1); tb, Vb, _, _ = paw(R, Rt, s2, shapes(s2))
print(f"multipoles: Q0 {Q[0]:+.4f}, Q1 {Q[1]:+.4f}, Q2 {Q[2]:+.5f} a.u.; net cell charge {net:+.1e} e")
for s, t, V in ((s1, ta, Va), (s2, tb, Vb)):
    print(f"sigma {s} bohr: pw {t[0]:+.4f}, AE {t[1]:+.4f}, PS {t[2]:+.4f}, comp {t[3]:+.4f} a.u.")
    print(f"   PAW Vzz {V:+.4f} a.u., minus reference {V-Vref:+.1e} a.u.")
    assert abs(V-Vref) < 3e-3          # images, finite grid, l <= 4 truncation
assert abs(net) < 1e-3
assert abs(Va-Vb) < 1e-3

# Gaunt on-site sum against direct quadrature of the true density in the sphere
Vin = -np.einsum('r,a,ra->', w/r, wa*(3*ct**2-1), 2*(psi_sph**2).sum(2))
print(f"in-sphere AE direct {Vin:+.4f}, outside sphere {Vref-Vin:+.4f} a.u.")
assert abs(Vin-ta[1]) < 5e-3
# field of one sphere's on-site charge at the other nucleus, by direct quadrature
dn = 2*((np.einsum('ncr,ca->nra', R, Ya)**2-np.einsum('ncr,ca->nra', Rt, Ya)**2).sum(0))
nh = sum(Q[L]*gL(L, r, s1)[:, None]*YL[L][None] for L in range(LC+1))
vec = r[:, None, None]*dirs[None]+np.array([0, 0, d]); q2 = (vec**2).sum(2)
K = (w*r**2)[:, None]*wa[None]*(3*vec[..., 2]**2-q2)/q2**2.5
bare = -np.sum(dn*K)+Vion; scr = bare+np.sum(nh*K)
print(f"neighbour sphere Vzz: without nhat {bare:+.4f}, with nhat {scr:+.1e} a.u.")
assert abs(scr) < 2e-4 and abs(bare) > 0.1

# channel decomposition
nm = 'spdfg'; ae = {}; df = {}
for l in range(LW+1):
    for k in (l, l+2):
        if k <= LW and l+k >= 2:
            mk = (((lch[:, None] == l) & (lch[None] == k)) | ((lch[:, None] == k) & (lch[None] == l)))[..., None]
            n2 = dens(R, mk)[2]; key = nm[l]+nm[k]
            ae[key] = v1(n2); df[key] = ae[key]-v1(dens(Rt, mk)[2])
            print(f"channel {key}: AE {ae[key]:+.4f}, AE-PS {df[key]:+.4f} a.u.")
            if key == 'pp':
                fin = -C2*quad(lambda x: np.interp(x, r, n2/r), 0, 0.5, limit=400, epsabs=1e-5)[0]/ae[key]
assert abs(sum(ae.values())-ta[1]) < 1e-10
assert abs(ae['pp']) > 2*max(abs(v) for k, v in ae.items() if k != 'pp')
assert abs(df['pp']) > max(abs(v) for k, v in df.items() if k != 'pp')
print(f"pp share of on-site AE {ae['pp']/ta[1]:.3f}, of reference {ae['pp']/Vref:.3f}")
print(f"fraction of AE pp from r < 0.5 bohr {fin:.2f}")

# finite partial-wave sets with dual projectors: K radial waves per l <= lmax
def finite(lmax, Kn):
    A, At = np.zeros_like(R), np.zeros_like(R)
    for l in range(lmax+1):
        idx = np.where(lch == l)[0]
        M = R[:, idx, :].reshape(-1, len(r)); Mt = Rt[:, idx, :].reshape(-1, len(r))
        U, sv, _ = np.linalg.svd(M*np.sqrt(w)*r, full_matrices=False)
        pw_, pt_ = (U[:, :Kn].T@M)/sv[:Kn, None], (U[:, :Kn].T@Mt)/sv[:Kn, None]
        f = w*r**2*(1-(r/rc)**2)
        proj = np.linalg.solve((pt_*f)@pt_.T, pt_*f)
        c = Mt@proj.T
        A[:, idx, :] = (c@pw_).reshape(5, len(idx), -1); At[:, idx, :] = (c@pt_).reshape(5, len(idx), -1)
    return paw(A, At, s1, sh1)[1]
err = {}
for lmax, Kn in [(1, 1), (1, 2), (2, 2), (2, 3)]:
    V = finite(lmax, Kn); err[lmax, Kn] = (V-Vref)/abs(Vref)
    print(f"projectors lmax={lmax}, K={Kn}: Vzz {V:+.4f} a.u., error {100*err[lmax, Kn]:+.2f} %")
assert abs(err[2, 2]) < 0.05 and abs(err[2, 3]) < 0.02

au = constants.physical_constants['atomic unit of electric field gradient'][0]
Vall = Vref+Vcore; Qn = 0.02
cq = constants.e*1e-28*au/constants.h/1e6
print(f"1 a.u. EFG = {au/1e21:.4f}e21 V/m^2; e*barn*a.u./h = {cq:.2f} MHz")
print(f"PAW Vzz {Va:+.4f} a.u. = {Va*au/1e21:+.3f}e21 V/m^2")
print(f"all-electron Vzz {Vall:+.4f} a.u. = {Vall*au/1e21:+.3f}e21 V/m^2")
print(f"C_Q with rough Q = {Qn} barn: PAW {cq*Qn*Va:+.1f}, all-electron {cq*Qn*Vall:+.1f} MHz")
print("all assertions hold")
```

Output:

```
sqrt(16 pi/5) = 3.17066
model L=0 r^0exp(-2r^2): Vzz plane wave -0.00000, radial +0.00000 a.u.
model L=1 r^1exp(-2r^2): Vzz plane wave -0.00000, radial +0.00000 a.u.
model L=2 r^2exp(-2r^2): Vzz plane wave -0.79270, radial -0.79267 a.u.
model L=2 r^4exp(-2r^2): Vzz plane wave -0.39639, radial -0.39633 a.u.
model L=3 r^3exp(-2r^2): Vzz plane wave +0.00000, radial +0.00000 a.u.
model L=4 r^4exp(-2r^2): Vzz plane wave -0.00000, radial +0.00000 a.u.
model xz exp(-2r^2): Vxz plane wave -0.62830, radial -0.62832 a.u.
angular factors: pz-pz -0.8000, px-px 0.4000, dz2-dz2 -0.5714, s-dz2 -0.8944
H <r^-3>: 3p 0.012346, 3d 0.002469 bohr^-3, ratio 5.000
H: 3s-3d 3.9e-19, 4p-4f -6.8e-21, 3s-4d -2.53e-04 bohr^-3
N2 PBE/cc-pVTZ: d = 2.1 bohr, rc = 1.0 bohr, Zv = 5.0, E = -109.44678 Ha
grid 120^3, spacing 0.1050 bohr, box 12.60 bohr, Gmax 29.9 1/bohr
reference Vzz: valence -2.2013, other ion +1.0798, sum -1.1215 a.u.
core polarisation (absent with spherical cores) -0.0145 a.u.
multipoles: Q0 -1.3899, Q1 -0.0015, Q2 +0.00098 a.u.; net cell charge -3.8e-05 e
sigma 0.28 bohr: pw -1.1443, AE -1.4266, PS -0.9084, comp -0.5409 a.u.
   PAW Vzz -1.1216 a.u., minus reference -1.5e-04 a.u.
sigma 0.24 bohr: pw -1.7725, AE -1.4266, PS -0.9084, comp -1.1691 a.u.
   PAW Vzz -1.1216 a.u., minus reference -1.5e-04 a.u.
in-sphere AE direct -1.4271, outside sphere +0.3056 a.u.
neighbour sphere Vzz: without nhat +1.0627, with nhat +1.2e-05 a.u.
channel sd: AE -0.0455, AE-PS +0.0313 a.u.
channel pp: AE -1.2695, AE-PS -0.5444 a.u.
channel pf: AE -0.0958, AE-PS -0.0050 a.u.
channel dd: AE -0.0116, AE-PS -0.0000 a.u.
channel dg: AE -0.0031, AE-PS -0.0000 a.u.
channel ff: AE -0.0009, AE-PS -0.0000 a.u.
channel gg: AE -0.0001, AE-PS -0.0000 a.u.
pp share of on-site AE 0.890, of reference 1.132
fraction of AE pp from r < 0.5 bohr 0.72
projectors lmax=1, K=1: Vzz -1.1679 a.u., error -4.14 %
projectors lmax=1, K=2: Vzz -1.1346 a.u., error -1.17 %
projectors lmax=2, K=2: Vzz -1.1037 a.u., error +1.59 %
projectors lmax=2, K=3: Vzz -1.1137 a.u., error +0.69 %
1 a.u. EFG = 9.7174e21 V/m^2; e*barn*a.u./h = 234.96 MHz
PAW Vzz -1.1216 a.u. = -10.899e21 V/m^2
all-electron Vzz -1.1360 a.u. = -11.039e21 V/m^2
C_Q with rough Q = 0.02 barn: PAW -5.3, all-electron -5.3 MHz
all assertions hold
```
